# Drain current before saturation for a power-law mobility

## Result and meaning of the mobility law

In a thin-film transistor with a disordered semiconductor, the mobility often rises with the density of induced charge. A simple description is a power law in the overdrive, the part of the gate voltage that induces charge in the channel. Let $u_0=|V_G-V_T|$ be the overdrive at the source and $V_D$ the magnitude of the drain voltage. For $0\le V_D\le u_0$ the drain current has the magnitude

$$
I_D=\frac{W}{L}\,\frac{C\mu_r}{(\gamma+2)V_r^{\gamma}}\left[u_0^{\gamma+2}-(u_0-V_D)^{\gamma+2}\right].\tag{1}
$$

Here $W$ and $L$ are the channel width and length, $C$ is the insulator capacitance per area, and $\mu_r$ is the mobility at a reference overdrive $V_r$. The mobility law behind (1) is

$$
\mu(u)=\mu_r\left(\frac{u}{V_r}\right)^{\gamma},\qquad \gamma\ge 0,\tag{2}
$$

where $u$ is the **local** overdrive, which falls from source to drain. This choice matters: for $\gamma>0$, a mobility fixed by $u_0$ alone gives a different current, derived below. The mobility is an average over all induced charge, trapped and mobile, so that charge density times $\mu$ gives the sheet conductance.

## The channel equation and its signs

Let $x$ run from the source at $x=0$ to the drain at $x=L$, and let $V(x)$ be the electrostatic potential of the channel, with $V(0)=0$. The channel is gradual: $V$ changes so slowly along $x$ that the insulator acts at each point as a parallel-plate capacitor. In an n-channel device the sheet charge is then

$$
Q(x)=-C\,u(x),\qquad u(x)=V_G-V_T-V(x).\tag{3}
$$

The threshold voltage $V_T$ absorbs the work-function difference and fixed charge, and is taken as uniform.

The field along the channel is $-dV/dx$. Drift gives a conventional current $W|Q|\mu(-dV/dx)$ in the $+x$ direction. The current entering the device at the drain terminal flows in the $-x$ direction, so it has the opposite sign:

$$
I_D=W C\,\mu(u)\,u\,\frac{dV}{dx}.\tag{4}
$$

With a positive drain voltage, $dV/dx$ and $I_D$ are positive. In a p-channel device the charge is positive and $u=-(V_G-V_T-V)$. Drift current again follows the field, so (4) keeps its form, but $dV/dx$ and $I_D$ are negative. From here on $V$, $V_D$ and $I_D$ denote magnitudes, and both cases read $u=u_0-V$.

Equation (4) leaves out diffusion, contact resistance and gate leakage, and assumes one temperature throughout. The sizes of these omissions are estimated after the example.

## Integration

In steady state without leakage no charge accumulates or leaves along the channel, so $I_D$ is the same at every $x$. Multiply (4) by $dx$ and integrate from source to drain. The left side gives $I_DL$, and on the right $x$ is replaced by $V$ as the variable:

$$
I_DL=WC\int_0^{V_D}\mu(u_0-V)\,(u_0-V)\,dV.\tag{5}
$$

Now set $u=u_0-V$, so $dV=-du$. The limits $V=0$ and $V=V_D$ become $u=u_0$ and $u=u_L$, with $u_L=u_0-V_D$. The minus sign is used to exchange the limits:

$$
I_D=\frac{W}{L}C\int_{u_L}^{u_0}\mu(u)\,u\,du.\tag{6}
$$

Insert (2). The integrand is $\mu_rV_r^{-\gamma}u^{\gamma+1}$, and

$$
\int_{u_L}^{u_0}u^{\gamma+1}du=\frac{u_0^{\gamma+2}-u_L^{\gamma+2}}{\gamma+2}.\tag{7}
$$

Multiplying by $(W/L)C\mu_rV_r^{-\gamma}$ gives (1). The units agree: the powers of voltage combine to $\mathrm V^2$, and $C\mu\,\mathrm V^2$ has the unit $(\mathrm{F/cm^2})(\mathrm{cm^2/Vs})\mathrm V^2=\mathrm A$.

For $\gamma=0$ the bracket in (1) is $u_0^2-(u_0-V_D)^2=2u_0V_D-V_D^2$. Division by $\gamma+2=2$ gives the constant-mobility law

$$
I_D=\frac{W}{L}C\mu_r\left(u_0V_D-\frac{V_D^2}{2}\right).\tag{8}
$$

Equation (6) holds for any integrable $\mu(u)$, not just a power. It is a difference of one function taken at the two ends,

$$
I_D=F(u_0)-F(u_L),\qquad F(u)=\frac{W}{L}C\int_0^u\mu(u')u'\,du'.\tag{9}
$$

Exchanging the two end overdrives reverses the current, as the symmetry of the channel requires.

## Potential along the channel

Write $m=\gamma+2$ and $B=u_0^m-u_L^m$. If the integration of (4) stops at $x$, the same steps give $I_Dx$ in terms of $u_0^m-u(x)^m$. Dividing by the result for the full length cancels the prefactor:

$$
\frac{x}{L}=\frac{u_0^m-u(x)^m}{B}
\quad\Longrightarrow\quad
u(x)^m=u_0^m-\frac{x}{L}B.\tag{10}
$$

Differentiate with respect to $x$, using $du/dx=-dV/dx$:

$$
\frac{dV}{dx}=\frac{B}{mL\,u^{\gamma+1}}.\tag{11}
$$

The field grows towards the drain because the sheet conductance $C\mu u$ falls there while the current stays the same. A second differentiation gives

$$
\frac{d^2V}{dx^2}
=-(\gamma+1)\frac{B}{mL}u^{-\gamma-2}\frac{du}{dx}
=\frac{\gamma+1}{u}\left(\frac{dV}{dx}\right)^2.\tag{12}
$$

As a test, the channel equation was solved numerically as a boundary-value problem with unknown current, for $u_0=30$ V, $\gamma=0$, 0.8 and 2, and $V_D=10$ and 15 V. The largest relative difference from (1) was $2.3\times10^{-12}$.

## Small drain voltage

Let $r=V_D/u_0\ll1$. The binomial series gives

$$
1-(1-r)^m=mr-\frac{m(m-1)}{2}r^2+O(r^3).\tag{13}
$$

In (1), take $u_0^m$ out of the bracket and use $\mu_ru_0^\gamma/V_r^\gamma=\mu(u_0)$. Since $m-1=\gamma+1$,

$$
I_D=\frac{W}{L}C\mu(u_0)u_0V_D
\left[1-\frac{(\gamma+1)V_D}{2u_0}+O(r^2)\right].\tag{14}
$$

The leading term is a resistor with the source-end conductance. The correction has two parts: the loss of charge along the channel contributes 1 to the factor $\gamma+1$, and the loss of mobility contributes $\gamma$.

If the mobility is instead set everywhere to $\mu(u_0)$, it leaves the integral in (5) and

$$
I_D^{\rm gate}=\frac{W}{L}C\mu(u_0)\left(u_0V_D-\frac{V_D^2}{2}\right).\tag{15}
$$

This agrees with (14) to first order in $V_D$ but lacks the $\gamma$ part of the next term. For $\gamma>0$ and $V_D>0$ it exceeds (1), because $\mu(u_0)>\mu(u)$ everywhere beyond the source.

## Saturation and the end of the formula's range

Differentiate (1) with respect to $V_D$ at fixed gate voltage. The derivative of $-(u_0-V_D)^m$ is $+m(u_0-V_D)^{m-1}$, so the factor $m$ cancels:

$$
g_d=\frac{\partial I_D}{\partial V_D}=\frac{W}{L}C\mu(u_L)u_L.\tag{16}
$$

The output conductance is governed by the drain end and vanishes when $V_D=u_0$. There $u_L=0$, and (1) becomes

$$
I_{\rm sat}=\frac{W}{L}\,\frac{C\mu(u_0)u_0^2}{\gamma+2}.\tag{17}
$$

At the same point (15) gives $(W/L)C\mu(u_0)u_0^2/2$. The ratio of the local law to the gate-only law is therefore $2/(\gamma+2)$.

Equation (1) must not be continued beyond $V_D=u_0$. The base $u_0-V_D$ is then negative: for $\gamma=0.8$ the current becomes complex, and for $\gamma=0$ it falls with rising $V_D$. The usual continuation holds the current at (17). It requires that the pinched region near the drain remain short compared with $L$.

## What mobility measurements return

At small, fixed $V_D$, the leading term of (14) is proportional to $u_0^{\gamma+1}$. Its derivative with respect to $u_0$ is

$$
g_m=\frac{W}{L}C(\gamma+1)\mu(u_0)V_D.\tag{18}
$$

The linear-regime recipe, which assumes constant mobility, therefore returns

$$
\mu_{\rm lin}=\frac{L\,g_m}{WCV_D}=(\gamma+1)\mu(u_0).\tag{19}
$$

The excess arises because a gate step adds charge and also raises the mobility of the charge already present.

In saturation, (17) gives $\sqrt{I_{\rm sat}}\propto u_0^{m/2}$, so

$$
\frac{d\sqrt{I_{\rm sat}}}{du_0}
=\frac{m}{2u_0}\sqrt{I_{\rm sat}}.\tag{20}
$$

Squaring this and inserting (17), the square-root recipe returns

$$
\mu_{\rm sqrt}=\frac{2L}{WC}\left(\frac{d\sqrt{I_{\rm sat}}}{du_0}\right)^2
=\frac{2L}{WC}\,\frac{m^2}{4u_0^2}\,\frac{WC\mu(u_0)u_0^2}{Lm}
=\frac{\gamma+2}{2}\mu(u_0).\tag{21}
$$

Within this model the two recipes disagree for $\gamma>0$ even with ideal contacts. A direct route avoids both factors: by (9), $dI_{\rm sat}/du_0=(W/L)C\mu(u_0)u_0$. Dividing the measured slope by $(W/L)Cu_0$ gives $\mu(u_0)$, provided $V_T$ is known and the contact resistance is negligible.

## Where the gradual channel fails

By (11), the field diverges as $u\to0$, so the capacitor relation (3) must fail near pinch-off. To estimate the correction from the insulator and the film, let the insulator have thickness $t$ and permittivity $\varepsilon_i$, with the gate at $y=0$ and the film at $y=t$. Expand the film potential about one point to second order in the distance $\xi$ along the channel. The constant and linear parts extend into the insulator with a factor $y/t$. For a surface potential $\xi^2$, the extension is

$$
\phi=\frac{\xi^2y}{t}+\frac{ty}{3}-\frac{y^3}{3t}.\tag{22}
$$

Its second derivatives are $2y/t$ along $\xi$ and $-2y/t$ along $y$, so Laplace's equation holds. It vanishes at the gate and equals $\xi^2$ at $y=t$. At $\xi=0$, $y=t$ its normal derivative is $t/3-t=-2t/3$. The quadratic part of the channel potential is $\tfrac12V''\xi^2$, where primes denote derivatives along $x$, so it contributes $-tV''/3$. For the n-channel signs,

$$
\left.\frac{\partial\phi_{\rm total}}{\partial y}\right|_{y=t}
=-\frac{u}{t}-\frac{tV''}{3}.\tag{23}
$$

Apply Gauss's law to a slice of film of thickness $d$ and permittivity $\varepsilon_s$, with no field above it and a potential uniform over its thickness. The flux through the lower face is $\varepsilon_i$ times (23), and the side faces add $-\varepsilon_sdV''$. With $C=\varepsilon_i/t$,

$$
|Q|=C(u+AV''),\qquad
A=\frac{t^2}{3}+\frac{\varepsilon_s}{\varepsilon_i}td.\tag{24}
$$

At saturation, (10) gives $u=u_0(s/L)^{1/m}$ at distance $s=L-x$ from the drain. Hence $dV/dx=du/ds=u/(ms)$. With (12), the correction relative to $u$ is

$$
\frac{AV''}{u}=\frac{(\gamma+1)A}{(\gamma+2)^2s^2}.\tag{25}
$$

In this estimate the correction is large only within a distance of order $\sqrt A$, which is set by the layer thicknesses and permittivities and is independent of $L$ and $u_0$. The estimate uses the uncorrected profile and leaves out any field above the film. It locates the failing region roughly but does not describe the field inside it.

## A polymer transistor

Take a p-channel transistor with a film of a semiconducting polymer on 200 nm of thermal SiO$_2$. The inputs are rough typical values: $W=1000$ µm, $L=20$ µm, $\gamma=0.8$, and $\mu_r=0.1$ cm²/Vs at $V_r=10$ V. The signed voltages are $V_G=-35$ V, $V_T=-5$ V and $V_D=-10$ V, so $u_0=30$ V and $u_L=20$ V.

The relative permittivity 3.9 gives $C=17.27$ nF/cm². Equation (2) gives $\mu(30\,\mathrm V)=0.1\times3^{0.8}=0.241$ cm²/Vs at the source and $0.1\times2^{0.8}=0.174$ cm²/Vs at the drain. The prefactor of (1) is $4.8865\times10^{-9}$ A/V$^{2.8}$, so

$$
\begin{aligned}
I_D&=4.8865\times10^{-9}\,(13675.4-4394.2)\ \mathrm A\\
&=4.54\times10^{-5}\ \mathrm A=45.4\ \text{µA}.
\end{aligned}\tag{26}
$$

The signed current into the drain is $-45.4$ µA. Saturation, at $V_D=30$ V, gives 66.8 µA. At $V_D=20$ V the current is already 63.7 µA, since the missing fraction is $(1/3)^{2.8}$, about 5%.

The gate-only law (15) gives 52.0 µA at $V_D=10$ V, which is 15% above (1), and 93.6 µA at saturation, which is 40% above (17). The latter excess is $(\gamma+2)/2-1=0.4$. At $V_D=10$ V the channel midpoint lies at 4.1 V, below half the drain voltage, because the field rises from 3.6 kV/cm at the source to 7.5 kV/cm at the drain.

With a true source-end mobility of 0.241 cm²/Vs, the linear recipe (19) returns 0.433 cm²/Vs in the limit of small $V_D$ (0.374 cm²/Vs if it is applied at $V_D=10$ V) and the saturation recipe (21) returns 0.337 cm²/Vs. A quoted mobility therefore needs its extraction method and overdrive beside it.

## Size of the neglected effects

Suppose the contacts have a total resistance $R$, divided equally between source and drain. The source drop lowers the overdrive as well as the available drain voltage. In (9) the end values become $u_0-I_DR/2$ and $u_L+I_DR/2$, and the equation is solved for $I_D$. With an assumed $RW=2000$ Ω cm, the current falls to 41.5 µA, a loss of 8.4%. The division matters: the same $R$ costs about 11% if it lies wholly at the source and about 6% if it lies wholly at the drain. A threshold drift of 1 V that reduces the overdrive, at fixed terminal voltages, costs 7.0%. Operation 10 K above 300 K, with an assumed mobility activation energy of 0.1 eV and fixed $\gamma$ and $V_T$, raises the current by 13%.

Diffusion adds to drift because the carrier density falls towards the drain. It replaces $u$ in the conductance factor of (4) by $u+D/\mu$, where $D$ is the diffusion coefficient. For a fixed electrostatic drop of 10 V along the channel, the ordinary Einstein ratio, 0.026 V, adds 0.10%, and an assumed larger ratio of 0.1 V, allowing for degeneracy or trap filling, adds 0.40%. At a fixed terminal voltage of 10 V the gain is smaller, because the terminals set the electrochemical potential and the electrostatic drop is then slightly below 10 V. Placing the charge 2 nm inside the film lowers the capacitance by 1.3%. The current falls by the same 1.3% if $\mu$ stays the same function of overdrive, and by 2.3% if $\mu$ follows the charge density, which also falls.

Field-assisted hopping, estimated by the factor $\sinh z/z$ with $z=qaE/(2k_BT)$, hop length $a=2$ nm and the drain-end field $E$, adds 0.014% there. This simple factor is no bound for real films: many polymers are reported to follow a Poole–Frenkel form $\mu\propto e^{\beta\sqrt E}$, and an assumed $\beta=10^{-3}$ (cm/V)$^{1/2}$ multiplying (2) would raise the current at $V_D=10$ V by about 7%. For a 40 nm film of relative permittivity 3, the local two-dimensional correction in (24), evaluated with the drain-end values, is 0.005% at $V_D=10$ V. It leaves out the drain electrode and the stray field in the air above the film, which can change the charge near the drain by much more than this. At saturation, (25) puts the region where the correction exceeds 10% at about 0.2 µm from the drain, about 1% of $L$. This distance equals the oxide thickness, where the expansion behind (24) is marginal; with the full insulator response, the drain electrode and the field in the air, on the same uncorrected profile, it grows to about 0.3 µm.

The gate voltage divided by the oxide thickness gives an insulator field of about 1.75 MV/cm, well below the rough 10 MV/cm at which good thermal oxide breaks down. For an assumed 3 eV barrier and a mass of 0.4 electron masses, the tunnelling factor is about $e^{-128}$, so tunnelling through an ideal oxide is negligible; leakage through defects is not covered. The dissipated 2.3 W/cm² warms the channel by about 0.01 K on thick silicon. Glass and plastic conduct heat much less well and need a separate estimate.

Semiconducting polymers cover a wide range of mobilities, and the roughly 0.2 cm²/Vs used here lies within it. The oxide thickness and voltages are ordinary for test transistors on silicon wafers. Contact resistance varies widely among organic devices; a value larger than the one assumed would lower the current further. Among the effects estimated here at $V_D=10$ V, contact resistance, threshold drift and a change of temperature are the largest; with the sizes assumed above they move the current by 7 to 13% each. A Poole–Frenkel field dependence, where a film shows one, can be of the same size. Three-digit currents therefore describe the model, not the accuracy expected of a fabricated transistor. The numerical output below lists the inputs and intermediate values.

## Values computed for the example and the checks

```
width, length: 1000, 20 um
insulator thickness: 200 nm; permittivity ratio 3.9
film thickness: 40 nm; permittivity ratio 3.0
VG, VT, VD: -35, -5, -10 V
gamma: 0.8; temperature: 300 K
reference mobility: 0.1 cm2/Vs at overdrive 10 V
capacitance: 17.266 nF/cm2
overdrive at source, drain: 30, 20 V
sheet density at source: 3.233e+12 cm^-2
mobility at source, drain: 0.2408, 0.1741 cm2/Vs
prefactor: 4.8865e-09 A/V^2.8
source power term: 13675.4 V^2.8
drain power term: 4394.2 V^2.8
bracket: 9281.1 V^2.8
drain current magnitude: 45.352 uA = 4.5352e-05 A
signed current into drain, by quadrature: -45.352 uA
current magnitude at |VD| = 1 V: 6.051 uA
current magnitude at |VD| = 5 V: 26.717 uA
current magnitude at |VD| = 20 V: 63.741 uA
saturation current: 66.824 uA = 6.6824e-05 A
current / saturation current: 0.6787
gate-only mobility law, current: 51.975 uA
gate-only mobility law, saturation: 93.554 uA
gate-only excess, at VD and saturation: 14.60, 40.00 %
output conductance: 3.006 uS
mid-channel voltage magnitude: 4.128 V
lateral field at source, drain: 3636, 7543 V/cm
extracted mobility, linear recipe: 0.4335 cm2/Vs
extracted mobility, saturation recipe: 0.3372 cm2/Vs
largest relative gap, boundary-value test: 2.3e-12
assumed contact resistance times width: 2000 ohm cm
current with contacts: 41.523 uA
loss from contacts: 8.44 %
loss from 1 V threshold drift: 7.01 %
thermal voltage: 0.02585 V
diffusion gain, D/mu = thermal voltage: 0.102 %
diffusion gain, D/mu = 0.1 V: 0.396 %
capacitance loss, charge depth 2 nm: 1.28 %
2D charge correction at drain: 0.00499 %
pinch-off: correction above 10 % within 0.212 um of drain
hopping gain at drain, hop 2 nm: 0.0142 %
insulator field: 1.750 MV/cm
tunnel barrier, mass ratio: 3.0 eV, 0.4
tunnelling exponent: 128.3 (no unit)
heat conductivity, oxide and silicon: 0.014, 1.5 W/(cm K)
power density: 2.268 W/cm2
self-heating: 0.0086 K
gain when 10 K warmer, activation 0.1 eV: 13.29 %
```
